# Airy-function boundary collocation for the elastic energy relief of a rippled surface: a program that tests the result

```python
"""
Result under test: a half-space y < A cos(kx), plane strain, traction-free surface,
remote stress sigma_xx = sigma, has the elastic energy relief per projected area
    R = (1-nu^2) sigma^2 k A^2 / (2E) * [1 - (3/4)(kA)^2 + ...].
E: Young modulus, nu: Poisson ratio, A: amplitude, k: wave number.
Relief = energy of flat solid minus energy of wavy solid, same volume and remote strain.
Reduced units in the solver: k = 1, sigma = 1, E = 1; 'slope' means kA.
Airy function: phi = y^2/2 + sum_n (a_n + b_n y) exp(n y) cos(n x);
on the free surface phi_x = 0 and phi_y = c (a constant found with a_n, b_n).
"""
import numpy as np
from numpy.polynomial import laguerre
from scipy.optimize import brentq
from scipy.constants import e as charge


def collocate(slope, terms):
    """Square collocation system for a_n, b_n and c."""
    n = np.arange(1, terms + 1)
    x_mid = np.pi * (np.arange(terms + 1) + 0.5) / (terms + 1)
    x_in = np.pi * n / (terms + 1)
    matrix = np.zeros((2 * terms + 1, 2 * terms + 1))
    rhs = np.zeros(2 * terms + 1)
    y = slope * np.cos(x_mid)[:, None]
    shape = np.exp(n * (y - slope)) * np.cos(n * x_mid[:, None])
    matrix[:terms + 1, :terms] = n * shape
    matrix[:terms + 1, terms:2 * terms] = (1 + n * y) * shape
    matrix[:terms + 1, -1] = -1.0
    rhs[:terms + 1] = -y[:, 0]
    y = slope * np.cos(x_in)[:, None]
    shape = n * np.exp(n * (y - slope)) * np.sin(n * x_in[:, None])
    matrix[terms + 1:, :terms] = shape
    matrix[terms + 1:, terms:2 * terms] = y * shape
    sol = np.linalg.solve(matrix, rhs)
    unscale = np.exp(-n * slope)
    return sol[:terms] * unscale, sol[terms:2 * terms] * unscale, sol[-1]


def added_stress(sol, x, y):
    """Stress added to the uniform remote stress: xx, yy, xy."""
    a, b, _ = sol
    n = np.arange(1, len(a) + 1)
    x, y = x[..., None], y[..., None]
    grow = np.exp(n * y)
    f0 = (a + b * y) * grow
    f1 = (n * a + b + n * b * y) * grow
    f2 = (n**2 * a + 2 * n * b + n**2 * b * y) * grow
    return ((f2 * np.cos(n * x)).sum(-1), (-n**2 * f0 * np.cos(n * x)).sum(-1),
            (n * f1 * np.sin(n * x)).sum(-1))


def traction_error(sol, slope):
    x = np.linspace(0, np.pi, 211)
    sxx, syy, sxy = added_stress(sol, x, slope * np.cos(x))
    dh = -slope * np.sin(x)
    return max(np.abs(-dh * (1 + sxx) + sxy).max(), np.abs(-dh * sxy + syy).max())


def surface_work_relief(sol, slope, nu):
    """Half the mean of h' times the added surface displacement u_x."""
    a, b, _ = sol
    n = np.arange(1, len(a) + 1)
    x = 2 * np.pi * np.arange(256)[:, None] / 256
    y = slope * np.cos(x)
    grow = np.exp(n * y)
    f0 = (a + b * y) * grow
    f2 = (n**2 * a + 2 * n * b + n**2 * b * y) * grow
    ux = (((1 - nu**2) * f2 + nu * (1 + nu) * n**2 * f0) / n * np.sin(n * x)).sum(1)
    return 0.5 * np.mean(-slope * np.sin(x[:, 0]) * ux)


def area_relief(sol, slope, nu, remote_zz, film_depth, lower_prestress):
    """Minus the area integral of the full energy density change."""
    nodes, weights = np.polynomial.legendre.leggauss(70)
    x = (2 * np.pi * np.arange(80) / 80)[:, None]
    top = slope * np.cos(x)
    change = 0.0
    for low, high, pre in ((-film_depth, top, 1.0),
                           (-18.0, -film_depth + 0 * x, lower_prestress)):
        half = (high - low) / 2
        y = low + half * (1 + nodes)
        sxx, syy, sxy = added_stress(sol, x + 0 * y, y)
        szz = pre * remote_zz + nu * (sxx + syy)
        sxx = sxx + pre
        density = 0.5 * (sxx**2 + syy**2 + szz**2 + 2 * (1 + nu) * sxy**2
                         - 2 * nu * (sxx * syy + syy * szz + szz * sxx))
        flat = 0.5 * pre**2 * (1 + remote_zz**2 - 2 * nu * remote_zz)
        change += np.mean(((density - flat) * weights * half).sum(1))
    return -change


def ritz_relief(slope, nu, interface=1.0, lower_stiffness=1.0):
    """Displacement trial functions, no Airy function; depth measured from surface."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    depth, wd, stiff = [], [], []
    for low, high, factor in ((-40.0, -interface, lower_stiffness), (-interface, 0.0, 1.0)):
        half = (high - low) / 2
        depth.append(low + half * (1 + nodes))
        wd.append(half * weights)
        stiff.append(factor * np.ones(60))
    depth, wd, stiff = map(np.concatenate, (depth, wd, stiff))
    x = 2 * np.pi * np.arange(24) / 24
    dh = -slope * np.sin(x)
    columns = []
    for j in range(10):
        unit = np.eye(10)[j]
        lag = laguerre.lagval(-2 * depth, unit)
        dlag = laguerre.lagval(-2 * depth, laguerre.lagder(unit))
        g, dg = lag * np.exp(depth), (lag - 2 * dlag) * np.exp(depth)
        zero = np.zeros((24, 120))
        for m in range(6):
            s, c = np.sin(m * x), np.cos(m * x)
            if m > 0:
                columns.append((np.outer(m * c, g) - np.outer(dh * s, dg), zero,
                                np.outer(s, dg)))
            columns.append((zero, np.outer(c, dg),
                            np.outer(-m * s, g) - np.outer(dh * c, dg)))
    exx, eyy, gxy = (np.array([col[i].ravel() for col in columns]) for i in range(3))
    w = np.outer(np.ones(24) / 24, wd).ravel()
    ws = np.outer(np.ones(24) / 24, wd * stiff).ravel()
    c11 = (1 - nu) / ((1 + nu) * (1 - 2 * nu))
    c12 = nu / ((1 + nu) * (1 - 2 * nu))
    shear = 1 / (2 * (1 + nu))
    energy = ((c11 * exx + c12 * eyy) * ws) @ exx.T + ((c12 * exx + c11 * eyy) * ws) @ eyy.T
    energy += shear * (gxy * ws) @ gxy.T
    load = exx @ w
    return 0.5 * load @ np.linalg.solve(energy, load)


def hoop_stress(sol, slope, x):
    sxx, syy, _ = added_stress(sol, x, slope * np.cos(x))
    return 1 + sxx + syy


# ---------- tests in reduced units ----------
nu = 0.28
slopes = [0.01, 0.02, 0.05, 0.1, 0.2, 0.3]
ratios, errors = [], []
for s in slopes:
    sol = collocate(s, 24)
    limit = (1 - nu**2) * s**2 / 2
    work_ratio = surface_work_relief(sol, s, nu) / limit
    force_ratio = -sol[2] / s**2
    assert abs(work_ratio - force_ratio) < 1e-4
    ratios.append(work_ratio)
    errors.append(traction_error(sol, s))
assert max(errors[:5]) < 1e-5 and errors[5] < 1e-3   # series converges slowly at 0.3
assert abs(ratios[0] - 1) < 2e-4
quartic = (1 - ratios[1]) / slopes[1]**2
assert abs(quartic - 0.75) < 0.005                   # next term is of order slope^2

s = 0.2
sol = collocate(s, 24)
unit = (1 - nu**2) * s**2 / 2
area_ratio = area_relief(sol, s, nu, nu, 3.0, 1.0) / unit
biaxial_ratio = area_relief(sol, s, nu, 1.0, 3.0, 1.0) / unit
film_ratio = area_relief(sol, s, nu, 1.0, 0.6, 0.0) / unit
ritz_ratio = ritz_relief(s, nu) / unit
for value in (area_ratio, biaxial_ratio, film_ratio):
    assert abs(value - ratios[4]) < 1e-6
assert abs(ritz_ratio - ratios[4]) < 2e-4            # finite trial basis
assert ritz_ratio < ratios[4] + 1e-6                 # Ritz relief is a lower bound

# moving-boundary derivative against a finite difference of the relief
step = 1e-3
slope_derivative = -(collocate(s + step, 24)[2] - collocate(s - step, 24)[2]) / (2 * step)
grid = 2 * np.pi * np.arange(256) / 256
boundary_derivative = -np.mean(hoop_stress(sol, s, grid)**2 * np.cos(grid))
assert abs(slope_derivative - boundary_derivative) < 1e-5

# first-order hoop stress 1 - 2 kA cos(kx)
small = collocate(0.01, 24)
hoop_gap = hoop_stress(small, 0.01, grid) - (1 - 0.02 * np.cos(grid))
assert np.abs(hoop_gap).max() < 5 * 0.01**2

# branch point above the trough sets the decay of b_n; extrapolated with error 1/n^2
s_b = 0.25
b = collocate(s_b, 24)[1]
r9, r10 = abs(b[9] / b[8]), abs(b[10] / b[9])
decay_found = 10 * r10 - 9 * r9
decay_theory = np.exp(-(np.arcsinh(1 / s_b) - np.sqrt(1 + s_b**2)))
assert abs(decay_found / decay_theory - 1) < 0.05
slope_limit = brentq(lambda q: np.arcsinh(1 / q) - np.sqrt(1 + q * q) - q, 0.1, 1.0)

# ---------- worked example: rough values for a compressed SiGe film on Si, elastic constants of pure Si ----------
young, misfit, gamma = 130e9, -0.015, 1.2            # Pa, -, J/m^2
wavelength, amplitude, thickness = 100e-9, 2e-9, 10e-9
k = 2 * np.pi / wavelength
ka = k * amplitude
sigma = young * misfit / (1 - nu)
to_ev = 1e-18 / charge                               # J/m^2 to eV/nm^2
limit_relief = (1 - nu**2) * sigma**2 * k * amplitude**2 / (2 * young)
example = collocate(ka, 24)
scale = sigma**2 / (young * k)
relief = surface_work_relief(example, ka, nu) * scale
coarse = surface_work_relief(collocate(ka, 8), ka, nu) * scale
assert abs(coarse / relief - 1) < 1e-4
crest, trough = hoop_stress(example, ka, np.array([0.0, np.pi])) * sigma
extra_length = np.mean(np.sqrt(1 + (ka * np.sin(grid))**2)) - 1
assert abs(extra_length / (ka**2 / 4) - 1) < ka**2
cost = gamma * extra_length
k_crit = 2 * (1 - nu**2) * sigma**2 / (young * gamma)
# net energy changes sign across the critical wavelength (tiny slope, collocation energy)
for factor, sign in ((0.98, 1), (1.02, -1)):
    kk, tiny = factor * k_crit, 0.01
    gain = surface_work_relief(small, tiny, nu) * sigma**2 / (young * kk)
    price = gamma * (np.mean(np.sqrt(1 + (tiny * np.sin(grid))**2)) - 1)
    assert sign * (gain - price) > 0

# ---------- neglected effects ----------
# cubic anisotropy: same E and nu along cube axes, separate shear constant c44
c44 = 80e9
s11, s12 = (1 - nu**2) / young, -nu * (1 + nu) / young
aniso = np.sqrt(2 + (2 * s12 + 1 / c44) / s11) / 2
c11 = young * (1 - nu) / ((1 + nu) * (1 - 2 * nu)) / c44
c12 = young * nu / ((1 + nu) * (1 - 2 * nu)) / c44   # both in units of c44
q = np.sqrt(np.roots([c11, (c12 + 1)**2 - c11**2 - 1, c11]).astype(complex))
v = (q**2 - c11) / ((c12 + 1) * q)
u = np.linalg.solve(np.array([c12 + c11 * q * v, q - v]), np.array([0, -1.0]))
aniso_direct = -u.sum().real / c44 / (2 * s11)
assert abs(aniso - aniso_direct) < 1e-9
# substrate 10 % stiffer than the film
stiffer = ritz_relief(ka, nu, k * thickness, 1.1) / ritz_relief(ka, nu, k * thickness, 1.0)
assert 1 / 1.1 < stiffer < 1
# growth temperature: rough softening and rough difference of thermal expansion
heating, softening, expansion_gap = 600.0, 7e-5, 1e-6
soft_change = -softening * heating
misfit_change = (1 + expansion_gap * heating / abs(misfit))**2 - 1
surface_stress = 1.0                                 # N/m, rough
traction_ratio = surface_stress * k / abs(sigma)
# 60-degree misfit dislocations at equilibrium, isotropic line-tension estimate
burgers = 0.384e-9
left_strain = burgers * (1 - nu / 4) * (np.log(thickness / burgers) + 1) / (
    8 * np.pi * (1 + nu) * 0.5 * thickness)
left_strain = min(left_strain, abs(misfit))
relaxed = (left_strain / misfit)**2

# ---------- output ----------
print("Reduced problem, nu =", nu, ", N = 24 terms")
for s, r, err in zip(slopes, ratios, errors):
    print(f"kA = {s:.2f}: relief/limit = {r:.6f}, traction error/sigma = {err:.1e}")
print(f"coefficient of -(kA)^2 from kA = 0.02: {quartic:.4f}")
print(f"kA = 0.2, relief/limit by area integral: {area_ratio:.6f}")
print(f"kA = 0.2, same with biaxial prestress: {biaxial_ratio:.6f}")
print(f"kA = 0.2, same for film on unstressed substrate: {film_ratio:.6f}")
print(f"kA = 0.2, same by displacement Ritz method: {ritz_ratio:.6f}")
print(f"kA = 0.2, dR/dA over half the plane-strain compliance, difference: {slope_derivative:.6f}")
print(f"kA = 0.2, dR/dA over half the plane-strain compliance, surface integral: {boundary_derivative:.6f}")
print(f"kA = 0.25, b_n decay factor found: {decay_found:.4f}")
print(f"kA = 0.25, b_n decay factor from branch point: {decay_theory:.4f}")
print(f"largest kA for series convergence up to the crests: {slope_limit:.4f}")
print("Example: compressed SiGe film on Si, rough values")
print(f"Young modulus (that of pure Si, also used for the film): {young/1e9:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"misfit strain: {100*misfit:.1f} %; surface energy: {gamma*to_ev:.3f} eV/nm^2")
print(f"surface energy, converted: {gamma:.2f} J/m^2")
print(f"wavelength: {wavelength*1e9:.0f} nm; amplitude: {amplitude*1e9:.1f} nm")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"k: {k*1e-9:.5f} 1/nm; kA: {ka:.5f}; film stress: {sigma/1e9:.4f} GPa")
print(f"relief, limit formula: {limit_relief*to_ev:.6f} eV/nm^2")
print(f"relief, collocation: {relief*to_ev:.6f} eV/nm^2 = {relief*1e3:.4f} mJ/m^2")
print(f"collocation/limit: {relief/limit_relief:.6f}")
print(f"relative shift from N = 8 to N = 24: {relief/coarse-1:.1e}")
print(f"surface stress at crest: {crest/1e9:.3f} GPa; at trough: {trough/1e9:.3f} GPa")
print(f"surface energy cost: {cost*to_ev:.6f} eV/nm^2")
print(f"net energy change: {(cost-relief)*to_ev:.6f} eV/nm^2")
print(f"critical wavelength: {2*np.pi/k_crit*1e9:.2f} nm")
print("Neglected effects, change of relief unless stated")
print(f"cubic anisotropy, c44 = {c44/1e9:.0f} GPa: {100*(aniso-1):.1f} %")
print(f"critical wavelength with anisotropy: {2*np.pi/k_crit/aniso*1e9:.1f} nm")
print(f"substrate 10 % stiffer: {100*(stiffer-1):.1f} %")
print(f"heating by {heating:.0f} K, softer moduli: {100*soft_change:.1f} %")
print(f"heating by {heating:.0f} K, larger misfit: {100*misfit_change:.1f} %")
print(f"surface-stress traction / misfit traction: {100*traction_ratio:.1f} %")
print(f"strain left with equilibrium dislocations, isotropic line tension: {100*left_strain:.2f} %")
print(f"equilibrium dislocations, isotropic line tension: {100*(relaxed-1):.0f} %")
print("PASS")
```

Running it gives:

```
Reduced problem, nu = 0.28 , N = 24 terms
kA = 0.01: relief/limit = 0.999925, traction error/sigma = 1.3e-16
kA = 0.02: relief/limit = 0.999700, traction error/sigma = 2.1e-16
kA = 0.05: relief/limit = 0.998130, traction error/sigma = 1.0e-15
kA = 0.10: relief/limit = 0.992581, traction error/sigma = 3.6e-15
kA = 0.20: relief/limit = 0.971260, traction error/sigma = 6.6e-12
kA = 0.30: relief/limit = 0.938553, traction error/sigma = 1.2e-06
coefficient of -(kA)^2 from kA = 0.02: 0.7497
kA = 0.2, relief/limit by area integral: 0.971260
kA = 0.2, same with biaxial prestress: 0.971260
kA = 0.2, same for film on unstressed substrate: 0.971260
kA = 0.2, same by displacement Ritz method: 0.971260
kA = 0.2, dR/dA over half the plane-strain compliance, difference: 0.377490
kA = 0.2, dR/dA over half the plane-strain compliance, surface integral: 0.377490
kA = 0.25, b_n decay factor found: 0.3392
kA = 0.25, b_n decay factor from branch point: 0.3451
largest kA for series convergence up to the crests: 0.4477
Example: compressed SiGe film on Si, rough values
Young modulus (that of pure Si, also used for the film): 130 GPa; Poisson ratio: 0.28
misfit strain: -1.5 %; surface energy: 7.490 eV/nm^2
surface energy, converted: 1.20 J/m^2
wavelength: 100 nm; amplitude: 2.0 nm
film thickness: 10 nm
k: 0.06283 1/nm; kA: 0.12566; film stress: -2.7083 GPa
relief, limit formula: 0.040785 eV/nm^2
relief, collocation: 0.040310 eV/nm^2 = 6.4584 mJ/m^2
collocation/limit: 0.988358
relative shift from N = 8 to N = 24: 1.2e-14
surface stress at crest: -2.036 GPa; at trough: -3.382 GPa
surface energy cost: 0.029482 eV/nm^2
net energy change: -0.010829 eV/nm^2
critical wavelength: 72.50 nm
Neglected effects, change of relief unless stated
cubic anisotropy, c44 = 80 GPa: -13.6 %
critical wavelength with anisotropy: 83.9 nm
substrate 10 % stiffer: -1.8 %
heating by 600 K, softer moduli: -4.2 %
heating by 600 K, larger misfit: 8.2 %
surface-stress traction / misfit traction: 2.3 %
strain left with equilibrium dislocations, isotropic line tension: 0.95 %
equilibrium dislocations, isotropic line tension: -60 %
PASS
```
